**Parallel velocity in a tilted ellipsoidal valley**

For an electron with mass tensor M in a magnetic field B along the unit vector b, the program tests v_b(t) = p_b/m_b + A cos(ω_c t + φ), where v_b and p_b are the velocity and crystal momentum along b and m_b = b·M·b. The frequency is ω_c = eB√(m_b/det M), and A² = 2E_⊥(b·M⁻¹·b − 1/m_b), where E_⊥ is the energy left after subtracting p_b²/(2m_b). Trajectories integrated from numerical gradients of the band energy are asserted to agree with these formulas for a generic tensor and for rough black-phosphorus parameters. Further assertions cover the orbit plane, the excursion along the field, the best field angle, and constant v_b for fields along principal axes. Matrix diagonalization and wave-packet evolution test the quantum levels, the mean velocity and its zero-point spread, and a separate trajectory tests the two-band correction. In the example, at 5 T and 10 meV, v_b swings between 1.48 and −1.04 in units of 10⁷ cm/s with a period of 0.99 ps. The output also gives estimates of scattering, nonparabolicity, degeneracy and plasma effects, which rest on rough input values and simple models. The nonparabolic estimate assumes a two-band form that treats all directions alike, and the unscattered fraction assumes that one scattering time serves all directions and each collision randomizes the velocity.

## Numerical verification

```python
"""
Result under test: for band energy E = p.M^-1.p/2 and magnetic field B*b (|b|=1),
the electron velocity along b is
    v_b(t) = p_b/m_b + A*cos(w_c*t + phase),   m_b = b.M.b,
    w_c = e*B*sqrt(m_b/det M),   A^2 = 2*E_perp*(b.M^-1.b - 1/m_b),
    E_perp = E - p_b^2/(2*m_b),
so p_b is conserved while v_b oscillates unless b is a principal axis of M
or E_perp = 0.
Symbols: p crystal momentum from the valley minimum, M mass tensor, charge -e.
Scaled units: mass m0, velocity 1e5 m/s (= 1e7 cm/s), time m0/(e*B).
Axes of the example: x armchair, y zigzag, z normal to the layers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import minimize_scalar

e, m0, hbar, kB = const.e, const.m_e, const.hbar, const.k
VEL = 1.0e5                       # velocity unit, m/s
EUNIT = m0 * VEL**2               # energy unit, J


def parabolic(M):
    W = np.linalg.inv(M)
    return lambda p: 0.5 * p @ W @ p


def gradient(energy, p, h=1e-4):
    return np.array([(energy(p + h * d) - energy(p - h * d)) / (2 * h)
                     for d in np.eye(3)])


def trajectory(energy, p0, b, t):
    """Integrate dp/dt = -v x b with v the numerical gradient of the energy."""
    sol = solve_ivp(lambda s, p: -np.cross(gradient(energy, p), b),
                    (t[0], t[-1]), p0, t_eval=t, method="DOP853",
                    rtol=1e-10, atol=1e-11)
    assert sol.success
    return np.array([gradient(energy, p) for p in sol.y.T])


def frequency(M, b):
    return np.sqrt(b @ M @ b / np.linalg.det(M))


def tilt_factor(M, b):
    return b @ np.linalg.inv(M) @ b - 1 / (b @ M @ b)


def closed_velocity(M, b, p0, t):
    W = np.linalg.inv(M)
    drift = (b @ p0) / (b @ M @ b) * b
    w0 = W @ p0 - drift
    wdot = -W @ np.cross(w0, b)
    om = frequency(M, b)
    return (drift + np.outer(np.cos(om * t), w0)
            + np.outer(np.sin(om * t), wdot) / om)


def measured_period(t, f):
    """Mean spacing of upward crossings through the middle of the range."""
    g = f - 0.5 * (f.max() + f.min())
    i = np.where((g[:-1] < 0) & (g[1:] >= 0))[0]
    tc = t[i] - g[i] * (t[i + 1] - t[i]) / (g[i + 1] - g[i])
    assert len(tc) >= 2
    return (tc[-1] - tc[0]) / (len(tc) - 1)


# ---- generic mass tensor and generic field direction
rng = np.random.default_rng(3)
Q, _ = np.linalg.qr(rng.normal(size=(3, 3)))
M_gen = Q @ np.diag([0.2, 0.5, 1.3]) @ Q.T
b_gen = rng.normal(size=3)
b_gen /= np.linalg.norm(b_gen)
p_gen = np.array([0.3, -0.2, 0.4])
om_gen = frequency(M_gen, b_gen)
t_gen = np.linspace(0, 4 * 2 * np.pi / om_gen, 4001)
v_gen = trajectory(parabolic(M_gen), p_gen, b_gen, t_gen)
err_gen = np.abs(v_gen - closed_velocity(M_gen, b_gen, p_gen, t_gen)).max()
assert err_gen < 1e-6
assert abs(measured_period(t_gen, v_gen @ b_gen) * om_gen / (2 * np.pi) - 1) < 1e-5
Ep_gen = parabolic(M_gen)(p_gen) - (b_gen @ p_gen)**2 / (2 * b_gen @ M_gen @ b_gen)
A_gen = np.sqrt(2 * Ep_gen * tilt_factor(M_gen, b_gen))
assert abs(np.ptp(v_gen @ b_gen) / 2 / A_gen - 1) < 1e-5

# ---- example: rough typical values for electrons in black phosphorus
mx, my, mz = 0.08, 1.0, 0.13
B, theta, E_meV = 5.0, np.radians(45.0), 10.0
gap_eV, mobility_cm2, temp, dens_cm3, eps_r = 0.3, 1.0e4, 30.0, 1.0e14, 10.0
M = np.diag([mx, my, mz])
W = np.linalg.inv(M)
b = np.array([np.cos(theta), np.sin(theta), 0.0])
E = E_meV * 1e-3 * e / EUNIT
p0 = np.array([np.sqrt(2 * mx * E), 0.0, 0.0])
m_b = b @ M @ b
om = frequency(M, b)
u = b @ p0 / m_b
E_perp = E - (b @ p0)**2 / (2 * m_b)
F = tilt_factor(M, b)
A = np.sqrt(2 * E_perp * F)
T = 2 * np.pi / om
t = np.linspace(0, 4 * T, 8001)
v = trajectory(parabolic(M), p0, b, t)
vb = v @ b
period_num = measured_period(t, vb)
amp_num = np.ptp(vb) / 2
drift_num = vb[:-1].mean()
assert abs(period_num / T - 1) < 1e-5
assert abs(amp_num / A - 1) < 1e-5
assert abs(drift_num / u - 1) < 1e-5
assert vb.min() < 0 < vb.max()

# frequency once more, from the eigenvalues of the linear map v -> dv/dt
G = np.array([-W @ np.cross(d, b) for d in np.eye(3)]).T
assert abs(np.abs(np.linalg.eigvals(G).imag).max() / om - 1) < 1e-10

# plane of the oscillating velocity and excursion along the field
w = v - v[:-1].mean(axis=0)
normal = np.linalg.svd(w, full_matrices=False)[2][-1]
Mb = M @ b / np.linalg.norm(M @ b)
assert abs(abs(normal @ Mb) - 1) < 1e-8
plane_tilt = np.degrees(np.arccos(min(1.0, abs(normal @ b))))
path = cumulative_trapezoid(vb - drift_num, t, initial=0)
exc_num = np.ptp(path) / 2
assert abs(exc_num * om / A - 1) < 1e-5

# controls: principal-axis fields leave the parallel velocity constant
control = 0.0
for axis in np.eye(3):
    vc = trajectory(parabolic(M), np.array([0.1, 0.3, 0.12]), axis,
                    np.linspace(0, 3, 301))
    assert np.ptp(vc, axis=0).max() > 0.1          # the electron does orbit
    control = max(control, np.ptp(vc @ axis))
assert control < 1e-8


# ---- dependence on field angle, by sampling the momentum orbit with p_b = 0
phi = np.linspace(0, 2 * np.pi, 20001)


def orbit_amplitude(th):
    bb = np.array([np.cos(th), np.sin(th), 0.0])
    e1 = np.array([-np.sin(th), np.cos(th), 0.0])
    p = np.outer(np.cos(phi), e1) + np.outer(np.sin(phi), [0, 0, 1.0])
    q = 0.5 * np.einsum("ni,ij,nj->n", p, W, p)
    p *= np.sqrt(E / q)[:, None]
    return (p @ W @ bb).max()


best = minimize_scalar(lambda th: -orbit_amplitude(th),
                       bounds=(0.05, 1.5), method="bounded")
th_best = np.arctan((mx / my)**0.25)
A_best = np.sqrt(2 * E) * abs(1 / np.sqrt(mx) - 1 / np.sqrt(my))
assert abs(best.x - th_best) < 1e-3
assert abs(-best.fun / A_best - 1) < 1e-6
for th in np.radians([10.0, 45.0, 70.0]):
    mbt = mx * np.cos(th)**2 + my * np.sin(th)**2
    plane_F = ((my - mx) * np.sin(th) * np.cos(th))**2 / (mx * my * mbt)
    assert abs(orbit_amplitude(th) / np.sqrt(2 * E * plane_F) - 1) < 1e-6

# ---- quantum check: kinetic momenta with [pi_1, pi_2] = -i*hbar*e*B
s = np.sqrt(hbar * e * B) / (m0 * VEL)             # quantum momentum scale
frame = np.array([[-np.sin(theta), np.cos(theta), 0], [0, 0, 1.0], b])
Wf = frame @ W @ frame.T
p_test = p0 + np.array([0.0, 0.0, 0.1])
q1, q2, qb = frame @ p_test / s
n = 160
low = np.diag(np.sqrt(np.arange(1.0, n)), 1)
ops = [(low - low.T) / (1j * np.sqrt(2)), (low + low.T) / np.sqrt(2) + 0j,
       qb * np.eye(n) + 0j]
H = 0.5 * sum(Wf[i, j] * ops[i] @ ops[j] for i in range(3) for j in range(3))
Vb = s * sum(Wf[2, j] * ops[j] for j in range(3))
lev, vec = np.linalg.eigh(H)
lev_formula = qb**2 / (2 * m_b) + (np.arange(8) + 0.5) * om
assert np.abs(lev[:8] - lev_formula).max() < 1e-8
alpha = (q2 + 1j * q1) / np.sqrt(2)
packet = np.zeros(n, complex)
packet[0] = np.exp(-abs(alpha)**2 / 2)
for k in range(1, n):
    packet[k] = packet[k - 1] * alpha / np.sqrt(k)
tq = np.linspace(0, 2 * T, 41)
coef = vec.conj().T @ packet
vq = []
for tt in tq:
    psi = vec @ (np.exp(-1j * lev * tt) * coef)
    vq.append((psi.conj() @ Vb @ psi).real)
err_q = np.abs(np.array(vq) - closed_velocity(M, b, p_test, tq) @ b).max()
assert err_q < 1e-7
g0 = vec[:, 0]
spread = np.sqrt((g0.conj() @ Vb @ Vb @ g0).real - (g0.conj() @ Vb @ g0).real**2)
assert abs(spread / (s * np.sqrt(om * F / 2)) - 1) < 1e-7

# ---- nonparabolicity: eps*(1 + eps/gap) = p.M^-1.p/2, same electron energy
gap = gap_eV * e / EUNIT
x = E / gap


def two_band(p):
    return 0.5 * gap * (np.sqrt(1 + 4 * (0.5 * p @ W @ p) / gap) - 1)


v_np = trajectory(two_band, p0 * np.sqrt(1 + x), b, t) @ b
freq_ratio = T / measured_period(t, v_np)
amp_ratio = np.ptp(v_np) / 2 / amp_num
assert abs(freq_ratio * (1 + 2 * x) - 1) < 1e-5
assert abs(amp_ratio * (1 + 2 * x) / np.sqrt(1 + x) - 1) < 1e-5

# ---- conversion and sizes of neglected effects
om_SI = om * e * B / m0
t_unit = m0 / (e * B)
T_ps = period_num * t_unit * 1e12
quantum_meV = hbar * om_SI / e * 1e3
tau = mobility_cm2 * 1e-4 * mx * m0 / e
m_dos = np.linalg.det(M)**(1 / 3) * m0
Nc_cm3 = 2 * (m_dos * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6
plasma2 = dens_cm3 * 1e6 * e**2 / (const.epsilon_0 * eps_r * mx * m0)

print(f"masses armchair, zigzag, normal: {mx}, {my}, {mz} m0")
print(f"field: {B:.1f} T at {np.degrees(theta):.1f} deg from armchair")
print(f"electron energy: {E_meV:.1f} meV")
print(f"initial wavevector (armchair): {p0[0]*VEL*m0/hbar*1e-9:.4f} 1/nm")
print(f"conserved wavevector along field: {b@p0*VEL*m0/hbar*1e-9:.4f} 1/nm")
print(f"mass along field m_b: {m_b:.4f} m0")
print(f"determinant of M: {np.linalg.det(M):.5f} m0^3")
print(f"cyclotron mass eB/w_c: {1/om:.4f} m0")
print(f"b.M^-1.b: {b@W@b:.4f} 1/m0")
print(f"tilt factor b.M^-1.b - 1/m_b: {F:.4f} 1/m0")
print(f"E_perp: {E_perp*EUNIT/e*1e3:.3f} meV")
print(f"angular cyclotron frequency: {om_SI*1e-12:.3f} rad/ps")
print(f"cyclotron frequency: {om_SI/(2*np.pi)*1e-12:.4f} THz")
print(f"period from trajectory: {T_ps:.4f} ps; formula: {T*t_unit*1e12:.4f} ps")
print(f"amplitude of v_b, trajectory: {amp_num:.4f} 1e7 cm/s")
print(f"amplitude of v_b, formula: {A:.4f} 1e7 cm/s")
print(f"mean v_b, trajectory: {drift_num:.4f}; formula: {u:.4f} 1e7 cm/s")
for j in range(5):
    print(f"v_b at {j/4:.2f} period: {vb[500*j]:.4f} 1e7 cm/s")
print(f"excursion amplitude along field: {exc_num*VEL*t_unit*1e9:.2f} nm")
print(f"drift along field per period: {drift_num*VEL*T_ps*1e-3:.2f} nm")
print(f"angle between orbit-plane normal and field: {plane_tilt:.2f} deg")
print(f"largest v_b change, principal-axis fields: {control:.1e} 1e7 cm/s")
print("field angle (deg), amplitude (1e7 cm/s) at E_perp = 10 meV, hbar*w_c (meV):")
for deg in (0, 10, 45, 70, 90):
    th = np.radians(deg)
    bb = np.array([np.cos(th), np.sin(th), 0])
    hw = hbar * frequency(M, bb) * e * B / m0 / e * 1e3
    print(f"  {deg:2d}  {abs(orbit_amplitude(th)):.4f}  {hw:.3f}")
print(f"best field angle: search {np.degrees(best.x):.2f}, formula {np.degrees(th_best):.2f} deg")
print(f"amplitude there: {-best.fun:.4f} 1e7 cm/s")
print(f"generic tensor, largest velocity error: {err_gen:.1e} 1e7 cm/s")
print(f"wave packet, largest mean-velocity error: {err_q:.1e} 1e7 cm/s")
print(f"cyclotron quantum: {quantum_meV:.3f} meV")
print(f"E_perp / cyclotron quantum: {E_perp*EUNIT/e*1e3/quantum_meV:.2f}")
print(f"zero-point spread of v_b: {spread:.4f} 1e7 cm/s")
print(f"rough gap: {gap_eV} eV; quantum/gap: {quantum_meV*1e-3/gap_eV:.4f}")
print(f"two-band frequency / parabolic: {freq_ratio:.4f}")
print(f"two-band amplitude / parabolic: {amp_ratio:.4f}")
print(f"rough armchair mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"scattering time: {tau*1e12:.3f} ps; w_c*tau: {om_SI*tau:.2f}")
print(f"unscattered fraction after one period: {np.exp(-T_ps*1e-12/tau):.3f}")
print(f"temperature: {temp:.0f} K; kT: {kB*temp/e*1e3:.3f} meV")
print(f"electron density: {dens_cm3:.1e} cm^-3; rough permittivity: {eps_r:.0f}")
print(f"density / zero-field band-edge density: {dens_cm3/Nc_cm3:.5f}")
print(f"(plasma / cyclotron frequency)^2: {plasma2/om_SI**2:.4f}")
print("tests ok")
```

It prints:

```
masses armchair, zigzag, normal: 0.08, 1.0, 0.13 m0
field: 5.0 T at 45.0 deg from armchair
electron energy: 10.0 meV
initial wavevector (armchair): 0.1449 1/nm
conserved wavevector along field: 0.1025 1/nm
mass along field m_b: 0.5400 m0
determinant of M: 0.01040 m0^3
cyclotron mass eB/w_c: 0.1388 m0
b.M^-1.b: 6.7500 1/m0
tilt factor b.M^-1.b - 1/m_b: 4.8981 1/m0
E_perp: 9.259 meV
angular cyclotron frequency: 6.337 rad/ps
cyclotron frequency: 1.0085 THz
period from trajectory: 0.9915 ps; formula: 0.9915 ps
amplitude of v_b, trajectory: 1.2631 1e7 cm/s
amplitude of v_b, formula: 1.2631 1e7 cm/s
mean v_b, trajectory: 0.2197; formula: 0.2197 1e7 cm/s
v_b at 0.00 period: 1.4827 1e7 cm/s
v_b at 0.25 period: 0.2197 1e7 cm/s
v_b at 0.50 period: -1.0434 1e7 cm/s
v_b at 0.75 period: 0.2197 1e7 cm/s
v_b at 1.00 period: 1.4827 1e7 cm/s
excursion amplitude along field: 19.93 nm
drift along field per period: 21.78 nm
angle between orbit-plane normal and field: 40.43 deg
largest v_b change, principal-axis fields: 1.4e-13 1e7 cm/s
field angle (deg), amplitude (1e7 cm/s) at E_perp = 10 meV, hbar*w_c (meV):
   0  0.0000  1.605
  10  1.0051  1.863
  45  1.3126  4.171
  70  0.6563  5.362
  90  0.0000  5.676
best field angle: search 28.01, formula 28.01 deg
amplitude there: 1.5038 1e7 cm/s
generic tensor, largest velocity error: 3.3e-10 1e7 cm/s
wave packet, largest mean-velocity error: 1.2e-14 1e7 cm/s
cyclotron quantum: 4.171 meV
E_perp / cyclotron quantum: 2.22
zero-point spread of v_b: 0.4239 1e7 cm/s
rough gap: 0.3 eV; quantum/gap: 0.0139
two-band frequency / parabolic: 0.9375
two-band amplitude / parabolic: 0.9530
rough armchair mobility: 10000 cm2/Vs
scattering time: 0.455 ps; w_c*tau: 2.88
unscattered fraction after one period: 0.113
temperature: 30 K; kT: 2.585 meV
electron density: 1.0e+14 cm^-3; rough permittivity: 10
density / zero-field band-edge density: 0.00124
(plasma / cyclotron frequency)^2: 0.0099
tests ok
```
